Probability that a 20-grain ferroelectric capacitor switches incompletely

**Problem**

A small memory capacitor holds a ferroelectric film of n = 20 grains. A write pulse is meant to reverse the polarization of all of them. Each grain is switched at the end of the pulse with probability p = 0.99, independently of the others. A grain that is still unswitched when the pulse ends is said to fail.

(a) What is the probability F that at least one grain of the device fails?

(b) Suppose that an unswitched grain has a constant chance per unit time of switching, with a mean waiting time τ that depends on the field. How long is the pulse that gives p = 0.99, and what longer pulse, or what higher field, would bring F down to 1 percent?

For part (b), take a film 10 nm thick at 300 K, a field E = 2.5 MV/cm, and the waiting time

τ = τ₀ exp(Eₐ/E),

which is Merz's law, with attempt time τ₀ = 0.010 ns and activation field Eₐ = 20 MV/cm.

**A tempting solution to part (a)**

One grain fails with probability q = 1 − p = 0.01. There are 20 grains, and any of them may be the one that fails, so the chances are added:

F = nq = 20 × 0.01 = 0.20.

The answer looks reasonable, but the same reasoning applied to 200 grains gives F = 2, which cannot be a probability. Something is wrong at 20 grains too, though less visibly.

**Where the fault lies**

Let K be the number of failed grains in a device. Give each grain an indicator that equals 1 if it fails and 0 if it switches. K is the sum of the indicators, and each has the mean value q, so the mean of K is

⟨K⟩ = nq = 0.20.

The sum is therefore a correct answer to a different question: how many grains fail per device, on average. Written in terms of the probabilities P(K = k), the two quantities are

⟨K⟩ = P(K = 1) + 2 P(K = 2) + 3 P(K = 3) + …

F = P(K = 1) + P(K = 2) + P(K = 3) + …

Subtracting the second line from the first gives

⟨K⟩ − F = P(K = 2) + 2 P(K = 3) + …

A device with two failed grains is counted twice in the sum, and one with three failed grains three times, whereas each should count once. The sum equals F only if two grains never fail in the same device. Independent grains do not behave in that way: a given pair fails together with probability q² = 0.0001, and there are 20 × 19/2 = 190 pairs.

**Solution of part (a)**

The event "at least one grain fails" is the opposite of "all grains switch". The second event is a single combination of outcomes, so nothing can be counted twice. Because the grains are independent, its probability is a product:

P(all switch) = p × p × … × p = pⁿ.

The two opposite events have total probability 1, hence

F = 1 − pⁿ.

For the numbers given, 0.99¹⁰ = 0.904382, and squaring this gives 0.99²⁰ = 0.817907. Therefore

F = 1 − 0.817907 = 0.182093,

or about 18 percent. A grain that works 99 times in 100 thus gives a device in which nearly one write in five is incomplete.

The digits beyond the second mean something only if p is known well enough. Differentiating F gives

dF/dp = −n pⁿ⁻¹ = −20 × 0.99¹⁹ ≈ −16.5,

so an error of 0.001 in p moves F by about 0.017.

The difference from the tempting answer can be recovered term by term. Expanding (1 − q)ⁿ by the binomial theorem gives

F = nq − [n(n − 1)/2] q² + [n(n − 1)(n − 2)/6] q³ − …

= 0.20 − 0.0190 + 0.00114 − … ≈ 0.182.

The second term removes the double counting of pairs. It removes slightly too much where three grains fail, and the third term restores that.

**Limits**

When nq is much smaller than 1, the first term dominates and F ≈ nq. Adding the chances is then a good approximation. For small q but any value of nq, write pⁿ = exp(n ln(1 − q)) and use ln(1 − q) ≈ −q. This gives

F ≈ 1 − exp(−nq),

which is 0.181 here. It stays below 1 however many grains there are, and tends to 1 as n grows at fixed q. The requirement on each grain therefore becomes stricter as the device gets larger.

**How many grains fail, and how much charge is lost**

A particular set of k failed grains has probability qᵏ pⁿ⁻ᵏ. There are C(n,k) = n!/[k!(n − k)!] such sets, and they exclude one another, so here addition is allowed:

P(K = k) = C(n,k) qᵏ pⁿ⁻ᵏ.

For one failure this gives 20 × 0.01 × 0.99¹⁹ = 0.1652. Two or more failures have the remaining probability 0.1821 − 0.1652 = 0.0169. Since devices without failures contribute nothing to ⟨K⟩, the mean number of failures among devices that have any is

⟨K⟩/F = 0.20/0.1821 = 1.10.

An incomplete write is not necessarily a read error. Let the fully switched charge be 40 μC/cm², and let the grains have equal areas. One failed grain then removes 40/20 = 2.0 μC/cm², which is 5 percent of the signal, and the mean loss over all devices is 0.20 × 2.0 = 0.40 μC/cm². If the read circuit tolerates one missing grain but not two, the relevant probability is 1.7 percent rather than 18 percent.

**Solution of part (b)**

Let S(t) be the probability that a grain is still unswitched at time t after the field is applied. In a short time dt, an unswitched grain switches with probability dt/τ. Hence

dS/dt = −S/τ, with S(0) = 1,

and the solution is S(t) = exp(−t/τ). The failure probability is the value of S at the end of the pulse:

q = exp(−t/τ), so t = τ ln(1/q).

The field enters through τ. Here Eₐ/E = 20/2.5 = 8, and

τ = 0.010 ns × e⁸ = 29.8 ns.

If Merz's exponential is read as thermal activation over a barrier W, then W/(k_B T) = 8, which at 300 K means W = 0.207 eV. The pulse for p = 0.99 is

t = 29.81 ns × ln 100 = 29.81 ns × 4.605 = 137 ns.

Now let F* = 0.01 be the required device failure probability and q* the corresponding value for one grain. From 1 − F* = (1 − q*)ⁿ, taking the n-th root gives

q* = 1 − (1 − F*)^(1/n) = 1 − 0.99^(1/20) = 5.02 × 10⁻⁴.

Each grain must switch with probability 0.9995. The simple estimate F*/n = 5.00 × 10⁻⁴ is close, because the expected number of failures is now small.

With the field held fixed, the required pulse is

t* = τ ln(1/q*) = 29.81 ns × 7.596 = 226 ns.

The pulse grows by a factor 1.65 while F falls by a factor of about 18. The cost in time is modest because the failure probability of a grain decays exponentially.

With the pulse held at 137.3 ns instead, the waiting time must fall to

τ* = t/ln(1/q*) = 137.3 ns/7.596 = 18.1 ns.

Taking the logarithm of Merz's law, ln(τ*/τ₀) = Eₐ/E*, gives

E* = Eₐ/ln(τ*/τ₀) = 2.67 MV/cm.

This is an increase of 6.7 percent. Since 1 MV/cm equals 0.1 V/nm, the voltage across the 10 nm film rises from 2.50 V to 2.67 V. So small a change suffices because the exponent Eₐ/E is large, which makes τ depend steeply on the field. Differentiating ln τ = ln τ₀ + Eₐ/E gives

d(ln τ)/d(ln E) = −Eₐ/E = −8,

so a 1 percent rise in field shortens τ by about 8 percent.

**What independence contributes**

Suppose that every grain still fails with probability q, but the grains may influence one another in any way. The event that one particular grain fails is contained in the event that at least one fails, so F ≥ q. Also, the indicator of "at least one failure" is never larger than K, so its mean F is never larger than ⟨K⟩ = nq. Together, with F ≤ 1,

q ≤ F ≤ min(1, nq), which here means 0.01 ≤ F ≤ 0.20.

Both ends can be reached. If all grains fail together, F = 0.01. If a failure in one grain excludes failures in all the others, F = 0.20. The tempting solution thus describes grains that avoid failing together, and the value 0.182 belongs to independent ones.

Two kinds of variation must be kept apart. First, let the grains of a device be independent but have different fixed probabilities pᵢ with mean p. The curve ln x lies below its tangent at x = p, so

ln pᵢ ≤ ln p + (pᵢ − p)/p.

Summing over the grains, the last terms cancel because the mean of pᵢ is p. Thus the product of the pᵢ is at most pⁿ, and F can only rise. (If some pᵢ is zero, the product is zero and the statement still holds.) The effect can be small: ten grains at 0.98 and ten at 1 give F = 0.1829 instead of 0.1821.

Second, let all grains of a device share one random condition, such as the height of the pulse, and be independent once that condition is given. Let x be the switching probability under that condition, with mean p. The curve xⁿ lies above its tangent at x = p:

xⁿ ≥ pⁿ + n pⁿ⁻¹ (x − p).

Averaging removes the last term, so ⟨xⁿ⟩ ≥ pⁿ and F can only fall. Failures gather in the devices that received a weak pulse, which leaves more devices without any failure.

**Variations in the field**

These statements hold at fixed mean p. A spread in the field usually changes p as well, and that change can matter more. Take a Gaussian spread with a standard deviation of 3 percent, and keep the 137 ns pulse. At a field 3 percent too low, τ is longer by the factor exp(8/0.97 − 8) = 1.28, and q = exp(−4.605/1.28) ≈ 0.027. At a field 3 percent too high, the same calculation gives q ≈ 0.003. The average of the two is about 0.015 and not 0.010: the weak side adds more failures than the strong side removes. The full Gaussian average gives a mean p of 0.9846.

If the field varies independently from grain to grain, the average over devices is F = 1 − 0.98463²⁰ = 0.27. If the same spread is shared by all grains of a device, F = 0.23. Both lie above 0.18 because p has fallen. To see the effect of the correlation alone, the pulse is lengthened to 153 ns, which restores the mean p = 0.99 for the shared spread. Then F = 0.16, below the independent value, as the inequality requires.

**Grains that act on one another**

A grain that has switched changes the electric field at its neighbours. A simple model makes the local field depend on the fraction f of grains already switched:

E_local = E [1 − c(2f − 1)].

For positive c, the field at an unswitched grain starts above E and ends below it, so switched grains oppose the switching of the rest. For negative c they aid it.

To follow this, let P_j(t) be the probability that j grains are still unswitched. Each of them switches at the rate 1/τ_j, where τ_j is the waiting time at the local field for f = (n − j)/n. The state j is entered from j + 1 and left towards j − 1:

dP_j/dt = (j + 1) P_{j+1}/τ_{j+1} − j P_j/τ_j,

where the first term is absent for j = n. All grains are unswitched at the start, and F = 1 − P₀ at the end of the pulse. For c = 0 and t = 137.3 ns, the numerical solution of these equations gives F = 0.182, in agreement with 1 − pⁿ.

For c = 0.03 it gives F = 0.29, and for c = −0.03 it gives F = 0.11, with the applied field and the pulse unchanged. The interaction alters both the switching probability of a grain and the dependence between grains, so these shifts are not due to correlation alone.

**Comparison with real capacitors**

The parameters are round values in the rough range of hafnium zirconium oxide capacitors: films near 10 nm, fields of a few MV/cm, and switched charges of some tens of μC/cm². The attempt time and activation field are effective model parameters, chosen to give a waiting time of tens of nanoseconds. With grains roughly 10 nm across, 20 grains correspond to a capacitor a few tens of nanometres wide. Much larger test capacitors contain so many grains that F would be close to 1 at the same q, and the switched fraction is then the more useful quantity. Real polycrystalline films also break the assumption of a single waiting time, since grains differ in orientation, size and local field. In this model an independent field spread of 3 percent already moves F from 0.18 to 0.27, and a wider spread at the same pulse would matter more.

The temperature of use matters as well. With W proportional to 1/E, the exponent W/(k_B T) varies as 1/(ET), so a 9 percent drop in temperature acts like a 9 percent drop in field. Keep the barrier of 0.207 eV, the attempt time, the field and the pulse fixed. At 273 K, p falls to 0.876 and F = 1 − 0.876²⁰ = 0.93. At 358 K, F is about 10⁻⁶. These figures show how sensitive the assumed activation law is, and they are not a prediction for a particular film, whose barrier and polarization may themselves change with temperature. Within the model, a pulse chosen at room temperature is not safe in the cold.

The pulse edge has a smaller but visible effect. If the field rises linearly during the first 10 ns of the same 137 ns pulse, little switching happens on the ramp, p drops to 0.9865, and F becomes 0.24.

Leakage matters less for the charge balance. An assumed high current density of 0.10 A/cm², taken to include tunnelling, carries 0.014 μC/cm² during the pulse, less than 1 percent of the charge of one grain. The applied field is also below a rough breakdown field of 4.0 MV/cm, by a factor of 1.6. That margin concerns a single pulse. It does not show that the film survives many cycles, so the choice between a higher field and a longer pulse also depends on wear, which this model leaves out.

The formula F = 1 − pⁿ holds whenever the grains are independent and equal, with p the switching probability under the actual conditions. For small changes of p around 0.99, F responds with the slope of about −16.5 found in part (a). For larger changes, such as the one at 273 K, the full formula is needed. The numerical output below lists the values to more digits.

Calculated quantities

```
grains: 20
switching probability per grain: 0.99
failure probability per grain: 0.01
P(all switch): 0.817907
P(at least one fails): 0.182093 = 18.21 percent
P(exactly one fails): 0.165234
P(two or more fail): 0.016859
mean number failed: 0.200
mean number failed, given a failure: 1.0983
lowest F for any dependence: 0.0100
highest F for any dependence: 0.2000
F, ten grains at 0.98 and ten at 1: 0.182927
film thickness: 10.0 nm
field: 2.50 MV/cm
film voltage: 2.50 V
activation field: 20.0 MV/cm
attempt time: 0.010 ns
temperature: 300 K
barrier at this field: 0.2068 eV
switching time tau: 29.81 ns
pulse / tau for p = 0.99: 4.6052
pulse for p = 0.99: 137.3 ns
full switched charge: 40.0 uC/cm2
charge lost per failed grain: 2.00 uC/cm2
mean charge lost: 0.40 uC/cm2
target F: 0.01
target failure probability per grain: 5.0239e-04
target switching probability per grain: 0.999498
target pulse / tau: 7.5961
target pulse at same field: 226.4 ns
pulse lengthening factor: 1.649
target field at same pulse: 2.667 MV/cm
relative field spread: 3.0 percent
mean p with spread, same pulse: 0.98463
F, spread independent by grain: 0.2665
F, spread shared by device: 0.2343
retuned pulse for mean p = 0.99: 153.3 ns
F, shared spread, retuned pulse: 0.1623
maximum interaction field: 3.0 percent
F, switched grains oppose the rest: 0.2910
F, switched grains aid the rest: 0.1060
at 273 K: p = 0.87600, F = 0.9292
at 358 K: p = 1.0000000, F = 9.797e-07
rising edge: 10.0 ns
with rising edge: p = 0.98648, F = 0.2383
assumed leakage current: 0.10 A/cm2
leakage charge in pulse: 0.0137 uC/cm2
rough breakdown field: 4.0 MV/cm
breakdown field / applied field: 1.60
```
